# Urbach energy from a tenfold fall of the absorption edge: a program that tests the result

```python
"""Result under test: an absorption edge that falls tenfold over an energy
interval D has the Urbach energy E_U = D / ln(10).

The absorption is computed by quadrature from a model density of states:
  w    width of the exponential valence-band tail (eV)
  E0   distance from the tail's joining point to the conduction edge (eV)
  g_v  valence density: exponential tail joined smoothly to a sqrt band
  g_c  conduction density: sqrt of the energy above a sharp edge
The transition strength is constant. The interval for a tenfold fall is
then found by root search and compared with the formula.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq

E0 = 3.20
E_HIGH = 3.15
DECADE = 0.15
ALPHA_HIGH = 1.0e4


def valence_density(energy, w):
    """Density against energy above the joining point; smooth at zero."""
    if energy > 0:
        return np.sqrt(w / 2) * np.exp(-energy / w)
    return np.sqrt(w / 2 - energy)


def joint_density(photon, w):
    """Integral of g_v(e) g_c(e + photon), with s = g_c as variable."""
    start = E0 - photon
    s_max = np.sqrt(max(-start, 0.0) + 40 * w)

    def integrand(s):
        return 2 * s**2 * valence_density(start + s**2, w)

    cuts = [0.0, s_max]
    if start < 0:
        cuts = [0.0, np.sqrt(-start), s_max]
    return sum(quad(integrand, a, b, epsabs=0, epsrel=1e-10, limit=200)[0]
               for a, b in zip(cuts[:-1], cuts[1:]))


def tenfold_interval(w):
    """Energy interval below E_HIGH over which absorption falls tenfold."""
    top = joint_density(E_HIGH, w)

    def log_excess(photon):
        return np.log(joint_density(photon, w) / top) + np.log(10)

    return E_HIGH - brentq(log_excess, E_HIGH - 1.0, E_HIGH, xtol=1e-11)


urbach = DECADE / np.log(10)

# The quadrature curve must show the interval that the formula assumes.
found = tenfold_interval(urbach)
assert abs(found - DECADE) < 1e-7

# The same relation for a narrower tail and for the mistaken width 0.15 eV.
narrow = 0.030
found_narrow = tenfold_interval(narrow)
found_wrong = tenfold_interval(DECADE)
assert abs(found_narrow / np.log(10) - narrow) < 1e-7
assert abs(found_wrong / np.log(10) - DECADE) < 1e-7
assert found_wrong > 2 * DECADE

# Absorption on the quadrature curve, scaled at the upper reading.
scale = ALPHA_HIGH / joint_density(E_HIGH, urbach)
alpha_e = scale * joint_density(E_HIGH - urbach, urbach)
alpha_10 = scale * joint_density(E_HIGH - DECADE, urbach)
alpha_100 = scale * joint_density(E_HIGH - 2 * DECADE, urbach)
assert abs(ALPHA_HIGH / alpha_e - np.e) < 1e-6
assert abs(ALPHA_HIGH / alpha_100 - 100) < 1e-4

# Two readings above E0 must give too large an apparent energy.
low_above, high_above = 3.25, 3.40
ratio_above = joint_density(high_above, urbach) / joint_density(low_above, urbach)
apparent = (high_above - low_above) / np.log(ratio_above)
assert apparent > 1.1 * urbach

print(f"Interval for tenfold fall, given: {DECADE:.2f} eV")
print(f"Natural logarithm of 10: {np.log(10):.4f}")
print(f"Urbach energy: {urbach:.4f} eV")
print(f"Urbach energy: {1000 * urbach:.1f} meV")
print(f"Model energy E0: {E0:.2f} eV")
print(f"Tenfold interval found on model curve: {found:.4f} eV")
print(f"Narrower tail width: {narrow:.3f} eV")
print(f"Its tenfold interval: {found_narrow:.4f} eV")
print(f"Tenfold interval if tail width were 0.15 eV: {found_wrong:.4f} eV")
print(f"Absorption at {E_HIGH:.2f} eV (scaled): {ALPHA_HIGH:.0f} cm^-1")
print(f"Absorption one Urbach energy lower: {alpha_e:.0f} cm^-1")
print(f"Absorption at {E_HIGH - DECADE:.2f} eV: {alpha_10:.1f} cm^-1")
print(f"Absorption at {E_HIGH - 2 * DECADE:.2f} eV: {alpha_100:.1f} cm^-1")
print(f"Readings above E0: {low_above:.2f} and {high_above:.2f} eV")
print(f"Absorption ratio of these readings: {ratio_above:.2f}")
print(f"Apparent energy from these readings: {apparent:.4f} eV")
print("tests ok")
```

Output:

```
Interval for tenfold fall, given: 0.15 eV
Natural logarithm of 10: 2.3026
Urbach energy: 0.0651 eV
Urbach energy: 65.1 meV
Model energy E0: 3.20 eV
Tenfold interval found on model curve: 0.1500 eV
Narrower tail width: 0.030 eV
Its tenfold interval: 0.0691 eV
Tenfold interval if tail width were 0.15 eV: 0.3454 eV
Absorption at 3.15 eV (scaled): 10000 cm^-1
Absorption one Urbach energy lower: 3679 cm^-1
Absorption at 3.00 eV: 1000.0 cm^-1
Absorption at 2.85 eV: 100.0 cm^-1
Readings above E0: 3.25 and 3.40 eV
Absorption ratio of these readings: 4.58
Apparent energy from these readings: 0.0986 eV
tests ok
```
